## Appendix: Response of a pad-fixed abrasive's path to the carrier speed

### Question

A platen turns at 90 rpm and a wafer carrier at 60 rpm, both counterclockwise. An abrasive grain fixed in the pad crosses the wafer again and again. The carrier speed is now changed to 59, 61, 45 or 90 rpm, while everything else is kept. For each change, does the number of distinct tracks that the grain lays on the wafer rise or fall, and by how much? How do the closing time of the path and the spacing of the tracks at the wafer edge respond?

The wafer radius is $R=$ 150 mm, the distance between the two axes is $e=$ 180 mm, and the grain sits at $r=$ 200 mm from the platen axis.

### Premises and the path

The pad is rigid, both speeds are constant, and the carrier axis stays in place. Positions are complex numbers, and counterclockwise angles are positive. The platen axis is the origin of the laboratory frame, and the wafer centre lies at $e>0$ on the real axis. The wafer frame has its origin at the wafer centre and turns with the wafer; its axes are parallel to the laboratory axes at $t=0$.

In the laboratory the grain is at $r\,e^{i(\omega_p t+\varphi)}$ with $r>0$. (The symbol $e$ with an exponent is the exponential; as a length it is the axis distance.) Subtracting the wafer centre and undoing the wafer's rotation gives the path in the wafer frame:

$$
z(t)=\left[r\,e^{i(\omega_p t+\varphi)}-e\right]e^{-i\omega_w t}
= r\,e^{i[(\omega_p-\omega_w)t+\varphi]}-e\,e^{-i\omega_w t}.
$$

**Closure.** Let $\omega_w/\omega_p=p/q$ in lowest terms, with $q>0$, and write $\omega_p=q\Omega$, $\omega_w=p\Omega$. The motion repeats after a time $T$ if both $(q-p)\Omega T$ and $p\,\Omega T$ are multiples of $2\pi$. Their sum $q\,\Omega T$ is then a multiple of $2\pi$ too. Since $p$ and $q$ have no common factor, there are integers $a,b$ with $aq+bp=1$, so $\Omega T$ itself is a multiple of $2\pi$. The shortest such time is

$$
T=\frac{2\pi}{\Omega}=q\,\frac{2\pi}{\omega_p},
$$

which is $q$ platen turns.

**Symmetry.** One platen turn later, both terms of $z$ have acquired the same phase factor:

$$
z\!\left(t+\frac{2\pi}{\omega_p}\right)=e^{-2\pi i p/q}\,z(t).
$$

Each turn therefore repeats the previous piece of path, rotated about the wafer centre by $-2\pi p/q$. As $p$ and $q$ share no factor, $q$ successive turns produce $q$ equally spaced orientations, and the full path has $q$-fold rotational symmetry. The order is no higher than $q$, because

$$
|z|^2=r^2+e^2-2re\cos(\omega_p t+\varphi)
$$

reaches its maximum once per platen turn. The closed path thus has $q$ farthest points. A symmetry rotation must carry one of them to another, and its target fixes the rotation.

**Equal speeds.** For $\omega_w=\omega_p$ the path is $z=r\,e^{i\varphi}-e\,e^{-i\omega_p t}$. This is a circle of radius $e$ whose centre lies at distance $r$ from the wafer centre. It agrees with $q=1$: one turn closes the path, and about the wafer centre it has no rotational symmetry except the full turn.

**Tracks on the wafer.** The wafer covers $|z|\le R$. For $|r-e|<R<r+e$, which the stated lengths satisfy, the expression for $|z|^2$ shows one entry and one exit per platen turn. The grain thus lays one track per turn, and the closed path contains $q$ distinct tracks of the same shape. Their entry points divide the wafer edge into equal arcs of length

$$
s=\frac{2\pi R}{q}.
$$

### Prediction by reasoning

What matters is the fraction of a revolution that the wafer makes during one platen turn. In the initial state it is 2/3. After three platen turns the wafer has turned exactly twice, and the grain re-enters its first track. There are three tracks.

- **Carrier slower by 1 rpm or faster by 1 rpm.** After three platen turns the wafer narrowly misses two full revolutions, so the fourth track lies beside the first. The number of tracks rises in both cases. The fractions 59/90 and 61/90 are already in lowest terms, since the prime factors of the denominator are 2, 3 and 5 and none of them divides either numerator. Hence $q$ becomes 90. The sign of the speed change shows in the direction of drift: a faster carrier shifts the later tracks clockwise on the wafer, a slower one counterclockwise.
- **Carrier at 45 rpm.** The wafer makes half a revolution per platen turn. The number of tracks falls from three to two.
- **Carrier at 90 rpm.** The wafer makes a full revolution per platen turn. The number falls to one, and the track is an arc of a circle of radius $e$.

The number of tracks therefore does not follow the size of the speed change: the two smallest changes raise it, and the two larger ones lower it.

### Calculation

Let $N_p$ and $N_w$ be the speeds in rpm, here whole numbers, and let $g$ be their greatest common divisor. Then

$$
q=\frac{N_p}{g},\qquad T=\frac{1\ \text{min}}{g},\qquad s=\frac{2\pi R\,g}{N_p}.
$$

| Carrier speed (rpm) | $g$ | Tracks $q$ | Closing time $T$ (s) | Edge spacing $s$ (mm) |
|---|---|---|---|---|
| 60 (initial) | 30 | 3 | 2 | 314 |
| 59 | 1 | 90 | 60 | 10.5 |
| 61 | 1 | 90 | 60 | 10.5 |
| 45 | 45 | 2 | 1.33 | 471 |
| 90 | 90 | 1 | 0.667 | 942 |

In the last row the single entry point leaves the whole circumference as its spacing.

The drift follows from the rotation per turn. Let the carrier speed change by $\delta$ rpm from its initial value $N_0=2N_p/3$. Over three platen turns the track rotates by

$$
-2\pi\,\frac{3(N_0+\delta)}{N_p}=-4\pi-\frac{6\pi\delta}{N_p}.
$$

The term $-4\pi$ is two full revolutions and leaves the track where it was. The remaining shift is

$$
\Delta=-\frac{6\pi\delta}{N_p}.
$$

For $\delta=+1$ this is −12°, or 31.4 mm clockwise along the wafer edge. For $\delta=-1$ it is 12°, the same distance counterclockwise. These shifts separate tracks laid three turns apart. When the path has closed, the tracks from all turns have interleaved, and neighbouring entry points are 10.5 mm apart.

### Answer

A change of 1 rpm in either direction multiplies the number of tracks and the closing time by 30 and divides the edge spacing by the same factor. Lowering the carrier speed to 45 rpm reduces the tracks from three to two, and matching the platen speed reduces them to one. In each case the response is set by the denominator of the reduced speed ratio.